# Why Chopping at Fixed Average Flux Cannot Reduce Dimer Formation on Terraces

**Question.** In step-flow growth, adatoms should reach a step before they meet one another. Suppose a shutter delivers the atoms in pulses, with pauses in which the terrace can empty. The open-shutter flux is raised so that the time-averaged deposition rate stays the same. Can the pauses reduce the number of dimers formed on the terrace?

**Answer.**

## The mechanism: a fixed mean and a quadratic rate

Take a terrace between two straight steps at $x=0$ and $x=L$. Let $n(x,t)$ be the adatom density per area, $D$ the diffusion coefficient and $F(t)\ge 0$ the deposition flux, periodic with period $T$ and mean $\bar F$. The steps absorb every adatom that reaches them. Temperature, $D$ and $L$ do not depend on the flux, and for now dimers consume a negligible share of the adatoms. Then

$$\frac{\partial n}{\partial t}=D\frac{\partial^2 n}{\partial x^2}+F(t),\qquad n(0,t)=n(L,t)=0. \tag{1}$$

After the initial transient, $n$ repeats with the period of the flux. Write $\langle\cdot\rangle$ for the average over one period. The average of $\partial n/\partial t$ is $[n(x,T)-n(x,0)]/T=0$, so the mean density $n_0=\langle n\rangle$ obeys $Dn_0''+\bar F=0$. Integrating twice with $n_0=0$ at both steps gives

$$n_0(x)=\frac{\bar F}{2D}\,x(L-x). \tag{2}$$

This is the profile under continuous flux $\bar F$. The pauses do lower the density, but the stronger pulses raise it by an amount that compensates in the average. Desorption at a rate proportional to $n$, or imperfect capture at the steps, would change $n_0$ but not this argument, because the equation stays linear.

A dimer needs two adatoms. In the local mean-field description, dimers form at the rate $\sigma Dn^2$ per area, with a constant dimensionless capture number $\sigma$. Put $n=n_0+\delta$, where $\langle\delta\rangle=0$. Then

$$\langle n^2\rangle=n_0^2+2n_0\langle\delta\rangle+\langle\delta^2\rangle=n_0^2+\langle\delta^2\rangle\ \ge\ n_0^2. \tag{3}$$

So the answer is no, under these conditions. Crowded moments produce more extra dimers than empty moments save.

## The formula: how large is the penalty?

The reference is the continuous-flux dimer rate, averaged over the terrace. Since $\int_0^L x^2(L-x)^2dx=L^5(\tfrac13-\tfrac12+\tfrac15)=L^5/30$,

$$W_0=\frac{\sigma D}{L}\int_0^L n_0^2\,dx=\frac{\sigma D}{L}\,\frac{\bar F^2}{4D^2}\,\frac{L^5}{30}=\frac{\sigma\bar F^2L^4}{120\,D}. \tag{4}$$

Let $R$ be the chopped rate divided by $W_0$. To find it, expand the uniform source as $1=\sum_{m\ \rm odd}\frac{4}{m\pi}\sin\frac{m\pi x}{L}$ and the density as

$$n=\sum_{m\ \rm odd}\frac{4}{m\pi}\,a_m(t)\sin\frac{m\pi x}{L}.$$

Equation (1) then gives, for each mode,

$$\dot a_m=-\lambda_m a_m+F(t),\qquad \lambda_m=\frac{\pi^2m^2D}{L^2}. \tag{5}$$

For Fourier components $F_k$ at frequencies $\omega_k=2\pi k/T$, the response is $F_k/(\lambda_m+i\omega_k)$. Hence

$$\langle a_m^2\rangle=\sum_k\frac{|F_k|^2}{\lambda_m^2+\omega_k^2}. \tag{6}$$

The term $k=0$ is the continuous-flux value $\bar F^2/\lambda_m^2$, and all others add to it. For a fixed pulse shape they grow with $T$, because each $\omega_k$ falls. There is thus no favourable chopping frequency.

For a shutter open during a fraction $d$ of the period, the open flux is $F_p=\bar F/d$. Drop the index $m$ and set $\theta=\lambda T$. Multiplying (5) by $a$ and averaging removes the derivative of $a^2/2$, so

$$\lambda\langle a^2\rangle=\langle Fa\rangle=\frac{F_p}{T}\int_0^{dT}a\,dt. \tag{7}$$

While the shutter is open, $a=F_p/\lambda-(F_p/\lambda-a_0)e^{-\lambda t}$, where $a_0$ is the value at opening. The value at closing then decays by $e^{-(1-d)\theta}$ and must return to $a_0$:

$$a_0=\left[\frac{F_p}{\lambda}(1-e^{-d\theta})+a_0e^{-d\theta}\right]e^{-(1-d)\theta}.$$

Solving for $a_0$ and subtracting it from $F_p/\lambda$ gives

$$\frac{F_p}{\lambda}-a_0=\frac{F_p}{\lambda}\,\frac{1-e^{-(1-d)\theta}}{1-e^{-\theta}}.$$

The integral in (7) is $F_pdT/\lambda-(F_p/\lambda-a_0)(1-e^{-d\theta})/\lambda$. Inserting it, with $F_p=\bar F/d$, yields $\langle a^2\rangle=\bar F^2g(\theta)/\lambda^2$, where

$$g(\theta)=\frac{1}{d^2}\left[d-\frac{(1-e^{-d\theta})(1-e^{-(1-d)\theta})}{\theta(1-e^{-\theta})}\right]. \tag{8}$$

The sine modes are orthogonal, so they add in the terrace integral of $n^2$. Mode $m$ has weight $(4/m\pi)^2/\lambda_m^2\propto m^{-6}$. Normalizing with $\sum_{m\ \rm odd}m^{-6}=\pi^6/960$ gives

$$R=\frac{960}{\pi^6}\sum_{m\ \rm odd}\frac{g(\lambda_mT)}{m^6}. \tag{9}$$

Direct propagation of (1) on a grid tests this result. For $d=0.25$ and $DT/L^2=0.3$ the grid gives $R=1.3457$ and the formula $1.3460$; for $DT/L^2=3$ they give $3.4604$ and $3.4606$.

**Slow chopping.** For $\theta\to\infty$ the second term in (8) vanishes and $R\to1/d$. The density is then nearly $n_0/d$ during a fraction $d$ of the time, and nearly zero otherwise. This is also an upper bound. The difference $w=n_0/d-n$ obeys the diffusion equation with source $\bar F/d-F(t)\ge0$, so $w\ge0$ in the periodic state. Therefore $\langle n^2\rangle\le(n_0/d)\langle n\rangle=n_0^2/d$, and $1\le R\le1/d$.

**Fast chopping.** Within one short period the density profile hardly changes, so away from the steps diffusion removes atoms at the nearly constant rate $-Dn_0''=\bar F$. While the shutter is open, the density therefore rises at the excess rate $\bar F/d-\bar F$ for a time $dT$, hence by $(1-d)\bar FT$, and then falls back linearly. A linear ramp of height $A$ has variance $A^2/12$, so

$$R-1\approx\frac{(1-d)^2\bar F^2T^2/12}{\bar F^2L^4/(120D^2)}=10(1-d)^2\left(\frac{DT}{L^2}\right)^2. \tag{10}$$

Very fast chopping is harmless, but it is no better than continuous flux.

## Why a shutter can seem to help

A different comparison keeps the open-shutter flux fixed at $\bar F/d$ and compares chopping with leaving the shutter open. The open shutter gives a dimer rate $W_0/d^2$ for an atom supply $\bar F/d$, or $W_0/(d\bar F)$ dimers per deposited atom. Chopping gives $RW_0/\bar F$. The ratio is $Rd\le1$, so chopping can indeed lower the number of dimers per atom. The gain comes from slower average growth. Continuous flux at that same lower average rate gives $W_0/\bar F$, which is lower still by the factor $R$.

## When dimers consume many adatoms

Each dimer removes two adatoms, which adds $-2\sigma Dn^2$ to (1). The mean density is then no longer fixed. Let $\bar n=\langle n\rangle$ under chopping and $s$ be the continuous-flux solution:

$$D\bar n''+\bar F=2\sigma D\langle n^2\rangle,\qquad Ds''+\bar F=2\sigma Ds^2.$$

Subtract these and use $\langle n^2\rangle\ge\bar n^2$. The difference $u=\bar n-s$ obeys $u''\ge2\sigma(\bar n+s)u$. At a positive interior maximum the left side would be at most zero and the right side positive, which is impossible. Since $u=0$ at the steps, $\bar n\le s$ everywhere. The averaged profile therefore leaves the steps with slopes no steeper than those of $s$, and no more atoms flow into the steps. The supply $\bar FL$ is unchanged, so the remainder, which forms dimers, cannot be smaller.

The total dimer rate thus still cannot fall, although the mean density does. A numerical case with $2\sigma\bar FL^4/D=200$, $d=0.25$ and $DT/L^2=0.3$ shows both effects. Under continuous flux 40% of the atoms end in dimers. Chopping multiplies the mean density by 0.80 and the dimer rate by 1.21. This extension leaves out the capture of further adatoms by existing islands.

## The number: gallium on vicinal GaAs(001)

Consider Ga adatoms under a steady arsenic supply, treated as one species hopping on a square lattice, with steps that capture adatoms and release none. The inputs are rough: temperature 900 K ($k_BT=0.0776$ eV), hop barrier $E=1.2$ eV, attempt rate $\nu=10^{13}\ \mathrm{s^{-1}}$ and site spacing $a=0.3995$ nm. The terrace is 15 spacings wide, so $L=5.99$ nm, a miscut of $2.7^\circ$. With four hop directions,

$$D=\frac{a^2}{4}\,\nu\,e^{-E/k_BT}\approx7.6\times10^4\ \mathrm{nm^2/s},\qquad \frac{L^2}{\pi^2D}\approx48\ \mathrm{\mu s}.$$

An average rate of 0.1 monolayer/s means $\bar F=0.1/a^2=0.627\ \mathrm{nm^{-2}s^{-1}}$.

The capture number comes from a two-atom calculation. Let $H_j$ be the probability that an adatom at site $j$ meets a later arrival before either reaches a step, summed over all arrival sites. Meeting means occupying the same or neighbouring sites. For independent atoms in the dilute limit, the pair rate is proportional to $\langle F\sum_jn_jH_j\rangle$. Under continuous flux $n_j\propto\nu_j=j(15-j)/2$, and equating the pair rate to the local law gives $\sigma=\sum_j\nu_jH_j/\sum_j\nu_j^2=2.96$. Equation (4) becomes

$$W_0=\frac{2.96\,(0.627)^2(5.99)^4}{120\,(7.61\times10^4)}\approx1.64\times10^{-4}\ \mathrm{nm^{-2}s^{-1}}.$$

One monolayer takes 10 s, so a square of side $L$ collects $1.64\times10^{-4}\times10\times35.9\approx0.059$ dimers per monolayer.

Now chop with $d=0.25$ at the same average rate:

- $T=10\ \mathrm{\mu s}$: $R=1.002$.
- $T=100\ \mathrm{\mu s}$: $R=1.19$.
- $T=1$ ms: $R=3.24$.
- $T=1$ s, a mechanical shutter: $R=4.00$, or **0.24 dimers per monolayer** on the same square.

At 10 µs, equation (10) predicts $R-1=2.5\times10^{-3}$, against $2.3\times10^{-3}$ from (9). The limiting law counts the strips beside the steps in full, although the steps hold $\delta$ at zero there. The two-atom rate, which does not assume a local $n^2$ law, gives enhancements of 1.003, 1.19 and 3.24 for the first three periods. Its excess over one is a numerical finding for this terrace, not a general proof.

The 1 s shutter is slow because the terrace empties in tens of microseconds. Compared with leaving the same source open, it multiplies the dimers per atom by $Rd=0.9998$, so it gains practically nothing even in that comparison.

## How far this carries over to real growth

The number of dimers per monolayer rises in proportion to $\bar F$, so growth at one monolayer per second would give ten times as many. The absolute dimer count is also sensitive to the surface. Diffusion four times faster along the steps, with $D$ across the terrace fixed, raises $\sigma$ to 5.3. One fully reflecting step would raise the count 16-fold at fixed $\sigma$ in the continuum. On so narrow a terrace the factor depends on where the wall sits: it is 13.5 if the same 14 sites are kept, with the wall half a spacing inside $L$, and 18.9 if a fifteenth site is allowed. The two-atom calculation gives a smaller $\sigma$ there, 1.7 to 1.8, and a rise of 8-fold to 11-fold, to between 0.47 and 0.65 dimer per monolayer on the square. Step flow would then be doubtful if every dimer were stable. Neither faster diffusion along the steps nor a reflecting step changes the slow limit $1/d$. Consumption by dimers takes 0.2% of the atoms with the 1 s shutter, step motion enters at $vL/D\approx2\times10^{-4}$ for the step speed $v$ with the shutter open, and an assumed desorption barrier of 2.5 eV gives a loss below $5\times10^{-6}$.

Two assumptions are weak. The first is that steps never release adatoms. If they maintain a constant background density $n_e$, it adds to $n$ at all times and dilutes the effect of the pulses: $R-1$ is multiplied by $\int n_0^2dx/\int(n_0+n_e)^2dx$. The deposited density here averages only $4\times10^{-6}$ monolayer. A background of $10^{-5}$ monolayer already lowers the slow-chopping factor from 4 to about 1.3, and $10^{-4}$ monolayer brings it close to 1. Steps that maintain such a background remove most of the penalty. On a square lattice with lateral bond energy $E_b$, detachment from kinks gives $n_e\approx e^{-2E_b/k_BT}$ monolayer. At 900 K this is $2\times10^{-7}$ for $E_b=0.6$ eV and $3\times10^{-5}$ for 0.4 eV, and the slow-chopping factor is 3.8 and 1.04 respectively. The fourfold factor is therefore the result for irreversible capture, and it applies to a real GaAs surface only if the steps hold the background well below $4\times10^{-6}$ monolayer, which is not established here.

The second weak assumption is that a dimer is a stable nucleus. With an assumed bond energy $E_b=0.6$ eV, $\nu e^{-(E+E_b)/k_BT}\approx830\ \mathrm{s^{-1}}$. A dimer has six bond-breaking hops, each at a quarter of this rate, so it breaks up at about $1250\ \mathrm{s^{-1}}$. In mid-terrace the two atoms meet again with probability about 0.78, so lasting dissociation runs at about $270\ \mathrm{s^{-1}}$. A third atom arrives at about $22\ \mathrm{s^{-1}}$ at the terrace-mean density with the shutter open. The numbers above therefore count first meetings of pairs, most of which do not lead to islands. If trimers are the stable nuclei and dimers stay in local equilibrium with adatoms, nucleation follows $n^3$, and the 1 s shutter raises it 16-fold instead of fourfold.

Chopping might still help through effects outside the model. Small islands may dissolve during the pauses, or interrupted supply may alter the surface so that adatoms move faster. Since $W_0\propto1/D$, cancelling a fourfold penalty in dimer formation needs a fourfold larger $D$. At fixed $\sigma$ and attempt rate, that is a fall in the hop barrier of $k_BT\ln4\approx0.11$ eV. The remaining values are in the numerical output below.

## Computed results

```
SCALED TESTS, open fraction d = 0.25
DT/L^2 = 0.03: R grid 1.0046, R formula 1.0046
DT/L^2 = 0.3: R grid 1.3457, R formula 1.3460
DT/L^2 = 3: R grid 3.4604, R formula 3.4606
mid-terrace variance at DT/L^2 = 0.01: 4.689e-06
fast-limit variance formula: 4.688e-06
strong consumption, share of atoms in dimers: 0.399
strong consumption, mean density ratio: 0.804
strong consumption, dimer rate ratio: 1.213
meeting probability, random walks: 0.1800
meeting probability, linear solve: 0.1831
EXAMPLE, rough values for Ga on GaAs(001)
temperature: 900 K
thermal energy kT: 0.0776 eV
hop barrier: 1.20 eV
attempt rate: 1.0e+13 1/s
surface site spacing: 0.3995 nm
terrace width L: 5.993 nm
miscut angle: 2.70 degrees
average rate: 0.10 monolayer/s
average flux F: 0.6265 1/(nm^2 s)
diffusion coefficient D: 7.609e+04 nm^2/s
diffusion coefficient D: 7.609e-10 cm^2/s
slowest diffusion time: 47.8 us
terrace-mean adatom density: 2.464e-05 1/nm^2
capture number sigma: 2.962
dimer formation, continuous: 1.642e-04 1/(nm^2 s)
dimers per monolayer on L x L, continuous: 0.0590
dimers per monolayer on L x L, 1 s shutter: 0.2359
T = 10 us, DT/L^2 = 0.0212: R 1.0023, pair R 1.0027
T = 100 us, DT/L^2 = 0.2119: R 1.1893, pair R 1.1918
T = 1000 us, DT/L^2 = 2.1186: R 3.2399, pair R 3.2385
T = 1 s shutter: R 3.9992
1 s shutter, dimers per atom vs always open: 0.9998
1 s shutter, ratio for n^3 nucleation: 16.00
NEGLECTED EFFECTS
atoms consumed by dimers, continuous: 5.24e-04
atoms consumed by dimers, 1 s shutter: 2.10e-03
step motion vL/D, shutter open: 1.89e-04
assumed desorption barrier: 2.5 eV
desorbed fraction: 4.79e-06
sigma if diffusion along steps is 4 times faster: 5.298
dimer rate factor if one step reflects: 15.96
assumed dimer bond energy: 0.6 eV
dimer break-up rate: 8.33e+02 1/s
third-atom capture rate, shutter open: 2.22e+01 1/s
barrier fall that cancels the penalty: 0.1075 eV
```
